# Selecting lattice Monte Carlo events with factor-of-two rate bins and rejection: a numerical check

```python
"""Composition-rejection selection for lattice kinetic Monte Carlo.

Result under test: events with rates r_i are grouped in bins
2**(b-1) <= r_i < 2**b. A bin is chosen in proportion to its total rate R_b;
its members are then drawn uniformly and accepted with probability r_i/2**b.
Event i is selected with probability r_i/R (R = sum of all rates), and the
mean number of trials is sum_b n_b 2**b / R <= 2 (n_b = members of bin b).
Time advances once per accepted event, with mean 1/R.

Example: precursor half-cycle of SiO2 deposition on a lattice of OH sites.
Site states: 0 = free OH, 1 = intact molecule, 2 = reacted (SiH3 left).
Energies are in eV, rates in 1/s. Barriers are rough model values.
"""
import itertools
import math
import random
import numpy as np
from scipy import constants as const
from scipy.stats import chi2

rng = random.Random(20117)


class RateBins:
    """Catalogue of event rates in factor-of-two bins."""

    def __init__(self, size):
        self.rate = [0.0] * size
        self.place = [0] * size
        self.members = {}
        self.total = {}

    def set_rate(self, event, new):
        old = self.rate[event]
        if new == old:
            return
        if old > 0.0:
            b = math.frexp(old)[1]
            group = self.members[b]
            spot = self.place[event]
            last = group.pop()
            if last != event:
                group[spot] = last
                self.place[last] = spot
            if group:
                self.total[b] -= old
            else:
                del self.members[b]
                del self.total[b]
        if new > 0.0:
            b = math.frexp(new)[1]
            group = self.members.setdefault(b, [])
            self.place[event] = len(group)
            group.append(event)
            self.total[b] = self.total.get(b, 0.0) + new
        self.rate[event] = new

    def draw(self):
        """Return the selected event, the total rate and the trial count."""
        total_rate = sum(self.total.values())
        target = rng.random() * total_rate
        for b, bin_rate in self.total.items():
            if target < bin_rate:
                break
            target -= bin_rate
        group = self.members[b]
        ceiling = math.ldexp(1.0, b)
        trials = 0
        while True:
            trials += 1
            event = group[int(rng.random() * len(group))]
            if rng.random() * ceiling < self.rate[event]:
                return event, total_rate, trials

    def expected_trials(self):
        envelope = sum(len(g) * math.ldexp(1.0, b)
                       for b, g in self.members.items())
        return envelope / sum(self.total.values())


def filled_bins(rates):
    bins = RateBins(len(rates))
    for event, rate in enumerate(rates):
        bins.set_rate(event, rate)
    return bins


# ---- Selection law from the explicit sum over rejected trials -------------
small_rates = [1.0, 1.5, 1.9, 2.0, 3.7, 10.0, 11.0]
small = filled_bins(small_rates)
small_sum = sum(small_rates)
chance = [0.0] * len(small_rates)
series_trials = 0.0
for b, group in small.members.items():
    ceiling = 2.0 ** b
    assert all(ceiling / 2 <= small_rates[i] < ceiling for i in group)
    bin_chance = sum(small_rates[i] for i in group) / small_sum
    still_waiting = 1.0
    for trial in range(1, 201):
        accepted = 0.0
        for i in group:
            p = still_waiting * small_rates[i] / ceiling / len(group)
            chance[i] += bin_chance * p
            accepted += p
        series_trials += bin_chance * trial * accepted
        still_waiting -= accepted
        if trial <= 30:
            assert still_waiting <= 0.5 ** trial * (1 + 1e-6)
assert np.allclose(chance, np.array(small_rates) / small_sum, atol=1e-12)
assert abs(series_trials - small.expected_trials()) < 1e-10
print("SMALL CATALOGUE, rates (1/s):", small_rates)
print(f"total rate {small_sum:.1f} 1/s, mean trials {series_trials:.4f}")
print(f"chance of the 10.0 1/s event: {chance[5]:.4f}")

# ---- Sampled frequencies after many rate changes --------------------------
changing = RateBins(60)
for _ in range(20000):
    value = 0.0 if rng.random() < 0.2 else 2.0 ** rng.uniform(0, 5)
    changing.set_rate(rng.randrange(60), value)
draws = 100000
counts = np.zeros(60)
for _ in range(draws):
    counts[changing.draw()[0]] += 1
final_rates = np.array(changing.rate)
live = final_rates > 0
expected = draws * final_rates[live] / final_rates.sum()
chi_square = float(((counts[live] - expected) ** 2 / expected).sum())
p_value = float(chi2.sf(chi_square, int(live.sum()) - 1))
assert counts[~live].sum() == 0 and p_value > 1e-4
print(f"frequency test: {int(live.sum())} events, {draws} draws, "
      f"chi-square {chi_square:.1f}, p = {p_value:.3f}")

# ---- Trials do not grow with the number of events -------------------------
print("TRIALS, rates even in logarithm over 20 factors of two")
draws = 50000
for number in (1000, 100000):
    wide = filled_bins([2.0 ** rng.uniform(0, 20) for _ in range(number)])
    mean_trials = sum(wide.draw()[2] for _ in range(draws)) / draws
    assert len(wide.members) <= 20 and mean_trials < 2
    print(f"  {number} events: {len(wide.members)} bins, "
          f"mean trials {mean_trials:.3f}")
# Tolerance: five standard errors of sampling plus catalogue scatter.
assert abs(mean_trials - 2 * math.log(2)) < 0.025
worst = filled_bins([2.0 ** (i % 8) for i in range(800)])
worst_trials = sum(worst.draw()[2] for _ in range(draws)) / draws
assert abs(worst_trials - 2) < 5 * math.sqrt(2 / draws)
print(f"  large-catalogue limit 2 ln 2 = {2 * math.log(2):.3f}")
print(f"  all rates on lower edges: mean trials {worst_trials:.3f}")

# ---- Surface model --------------------------------------------------------
T = 573.15                       # K
KT = const.k * T / const.e       # eV
PRESSURE = 0.1                   # Torr
MASS = 131.3                     # u, di-isopropylaminosilane
SPACING = 0.5                    # nm between OH sites
ACCESS = 0.01                    # share of impacts that enter a typical site
PREFACTOR = 1e13                 # 1/s
E_LEAVE, E_REACT, E_HOP = 0.90, 0.95, 0.83
CROWD = 0.03                     # eV repulsion per occupied neighbour
SPREAD = 0.05                    # eV standard deviation of site disorder
pascal = PRESSURE * const.torr
flux = pascal / math.sqrt(2 * math.pi * MASS * const.atomic_mass * const.k * T)
impacts = flux * (SPACING * 1e-9) ** 2
arrival = impacts * ACCESS


def neighbour_lists(side, periodic):
    result = []
    for x, y in itertools.product(range(side), repeat=2):
        near = []
        for dx, dy in ((1, 0), (-1, 0), (0, 1), (0, -1)):
            u, v = x + dx, y + dy
            if periodic:
                near.append((u % side) * side + v % side)
            elif 0 <= u < side and 0 <= v < side:
                near.append(u * side + v)
        result.append(near)
    return result


class Surface:
    """Seven event slots per site: arrive, leave, react, four hops."""

    def __init__(self, near, bind, entry, arrival_rate, state=None):
        self.near = near
        self.state = list(state) if state else [0] * len(near)
        self.push = [math.exp(CROWD * n / KT) for n in range(5)]
        self.enter = [arrival_rate * math.exp(-e / KT) for e in entry]
        self.leave = [PREFACTOR * math.exp(-(E_LEAVE + b + e) / KT)
                      for b, e in zip(bind, entry)]
        self.react = [PREFACTOR * math.exp(-(E_REACT + b) / KT) for b in bind]
        self.hop = [PREFACTOR * math.exp(-(E_HOP + b) / KT) for b in bind]
        self.bins = RateBins(7 * len(near))
        for site in range(len(near)):
            self.refresh(site)

    def refresh(self, i):
        state, near = self.state, self.near[i]
        set_rate = self.bins.set_rate
        crowd = 0
        for j in near:
            if state[j]:
                crowd += 1
        intact = state[i] == 1
        slot = 7 * i
        set_rate(slot, 0.0 if state[i] else self.enter[i] / self.push[crowd])
        set_rate(slot + 1, self.leave[i] if intact else 0.0)
        set_rate(slot + 2, self.react[i] if intact else 0.0)
        hop_rate = self.hop[i] * self.push[crowd] if intact else 0.0
        for d, j in enumerate(near):
            set_rate(slot + 3 + d, 0.0 if state[j] else hop_rate)

    def step(self):
        """Perform one event; return its kind, waiting time and trials."""
        event, total_rate, trials = self.bins.draw()
        wait = -math.log(1.0 - rng.random()) / total_rate
        i, kind = divmod(event, 7)
        touched = {i, *self.near[i]}
        if kind == 0:
            self.state[i] = 1
        elif kind == 1:
            self.state[i] = 0
        elif kind == 2:
            self.state[i] = 2
        else:
            j = self.near[i][kind - 3]
            self.state[i], self.state[j] = 0, 1
            touched.add(j)
            touched.update(self.near[j])
        for site in touched:
            self.refresh(site)
        return kind, wait, trials


# ---- Exact master equation for four sites, built from state energies ------
near4 = neighbour_lists(2, False)
bind4 = [rng.gauss(0, SPREAD) for _ in range(4)]
entry4 = [rng.gauss(0, SPREAD) for _ in range(4)]
arrival4 = 1000 * arrival        # crowded case, so that neighbours matter


def energy(config):
    bound = -sum(E_LEAVE + bind4[i] for i in range(4) if config[i] == 1)
    pairs = sum(1 for i in range(4) for j in near4[i]
                if i < j and config[i] and config[j])
    return bound + CROWD * pairs


def changed(config, *changes):
    new = list(config)
    for site, value in changes:
        new[site] = value
    return tuple(new)


configs = list(itertools.product(range(3), repeat=4))
index = {config: k for k, config in enumerate(configs)}
generator = np.zeros((81, 81))
hop_out = np.zeros(81)
for config in configs:
    k = index[config]
    here = energy(config)
    for i in range(4):
        if config[i] == 2:
            continue
        rest = energy(changed(config, (i, 0)))
        repulsion = (energy(changed(config, (i, 1))) - rest
                     + E_LEAVE + bind4[i])
        gate = rest + entry4[i] + repulsion
        moves = []
        if config[i] == 0:
            moves.append((changed(config, (i, 1)),
                          arrival4 * math.exp(-(gate - here) / KT)))
        else:
            moves.append((changed(config, (i, 0)),
                          PREFACTOR * math.exp(-(gate - here) / KT)))
            saddle = rest - E_LEAVE + E_REACT + repulsion
            moves.append((changed(config, (i, 2)),
                          PREFACTOR * math.exp(-(saddle - here) / KT)))
            saddle = rest - E_LEAVE + E_HOP
            for j in near4[i]:
                if config[j] == 0:
                    value = PREFACTOR * math.exp(-(saddle - here) / KT)
                    moves.append((changed(config, (i, 0), (j, 1)), value))
                    hop_out[k] += value
        for new, value in moves:
            generator[k, index[new]] += value
            generator[k, k] -= value
    local = Surface(near4, bind4, entry4, arrival4, config)
    assert math.isclose(sum(local.bins.total.values()), -generator[k, k],
                        rel_tol=1e-10, abs_tol=1e-12)
end = index[(2, 2, 2, 2)]
open_states = [k for k in range(81) if k != end]
inner = generator[np.ix_(open_states, open_states)]
exact_time = np.linalg.solve(inner, -np.ones(80))[0]
exact_hops = np.linalg.solve(inner, -hop_out[open_states])[0]

runs = 1000
times, hops, faulty_times = np.zeros(runs), np.zeros(runs), np.zeros(runs)
for run in range(runs):
    tiny = Surface(near4, bind4, entry4, arrival4)
    reacted = 0
    while reacted < 4:
        kind, wait, trials = tiny.step()
        times[run] += wait
        faulty_times[run] += wait * trials
        reacted += kind == 2
        hops[run] += kind > 2
time_error = times.std(ddof=1) / math.sqrt(runs)
hop_error = hops.std(ddof=1) / math.sqrt(runs)
faulty_error = faulty_times.std(ddof=1) / math.sqrt(runs)
assert abs(times.mean() - exact_time) < 5 * time_error
assert abs(hops.mean() - exact_hops) < 5 * hop_error
assert faulty_times.mean() - exact_time > 5 * faulty_error
print(f"FOUR SITES, arrival rate raised 1000-fold, {runs} runs")
print(f"  mean completion time: exact {exact_time * 1e6:.2f} us, simulated "
      f"{times.mean() * 1e6:.2f} +- {time_error * 1e6:.2f} us")
print(f"  mean hops: exact {exact_hops:.2f}, simulated "
      f"{hops.mean():.2f} +- {hop_error:.2f}")
print(f"  clock advanced at every trial: {faulty_times.mean() * 1e6:.2f} us")

# ---- Worked example -------------------------------------------------------
SIDE = 40
sites = SIDE * SIDE
near = neighbour_lists(SIDE, True)
bind = [rng.gauss(0, SPREAD) for _ in range(sites)]
entry = [rng.gauss(0, SPREAD) for _ in range(sites)]
assert ACCESS * math.exp(-min(entry) / KT) < 1
print(f"SiO2 EXAMPLE: {SIDE} x {SIDE} sites, spacing {SPACING} nm, "
      f"T {T:.2f} K, kT {KT:.5f} eV")
print(f"  pressure {PRESSURE} Torr, mass {MASS} u, access factor {ACCESS}, "
      f"prefactor {PREFACTOR:.0e} 1/s")
print(f"  barriers: leave {E_LEAVE:.2f}, react {E_REACT:.2f}, "
      f"hop {E_HOP:.2f} eV")
print(f"  repulsion {CROWD} eV per neighbour, disorder {SPREAD} eV")
print(f"  impacts per site {impacts:.3e} 1/s, typical arrival "
      f"{arrival:.1f} 1/s")
for name, barrier in (("leave", E_LEAVE), ("react", E_REACT),
                      ("hop, each direction", E_HOP)):
    print(f"  typical rate, {name}: "
          f"{PREFACTOR * math.exp(-barrier / KT):.3e} 1/s")

surface = Surface(near, bind, entry, arrival)
clock = intact_time = expected_sum = 0.0
intact = reacted = steps = trial_sum = most_trials = 0
kinds = [0, 0, 0, 0]
half_time = None
snapshot = None
while reacted < 0.9 * sites:
    expected_sum += surface.bins.expected_trials()
    before = intact
    kind, wait, trials = surface.step()
    clock += wait
    intact_time += before * wait
    steps += 1
    trial_sum += trials
    most_trials = max(most_trials, trials)
    kinds[min(kind, 3)] += 1
    if kind == 0:
        intact += 1
    elif kind in (1, 2):
        intact -= 1
        reacted += kind == 2
    if half_time is None and 2 * reacted >= sites:
        half_time = clock
    if snapshot is None and half_time is not None and intact > 0:
        snapshot = filled_bins([r for r in surface.bins.rate if r > 0])

assert abs(trial_sum - expected_sum) < 5 * math.sqrt(2 * steps)
assert trial_sum / steps < 2
rebuilt = Surface(near, bind, entry, arrival, surface.state)
assert rebuilt.bins.rate == surface.bins.rate
drift = 0.0
for b, group in surface.bins.members.items():
    direct = math.fsum(surface.bins.rate[i] for i in group)
    drift = max(drift, abs(surface.bins.total[b] / direct - 1))
assert drift < 1e-9

live_rates = snapshot.rate
snap_total = math.fsum(live_rates)
single = len(live_rates) * max(live_rates) / snap_total
binned = snapshot.expected_trials()
assert binned <= 2 < single
assert (len(snapshot.members)
        <= math.log2(max(live_rates) / min(live_rates)) + 2)
print("BINS near half reaction, with an intact molecule present")
print("  from (1/s)  to (1/s)  members  total (1/s)  mean trials")
for b in sorted(snapshot.members):
    n, bin_rate = len(snapshot.members[b]), snapshot.total[b]
    print(f"  {2.0 ** (b - 1):10.0f} {2.0 ** b:9.0f} {n:8d} "
          f"{bin_rate:12.1f} {n * 2.0 ** b / bin_rate:12.3f}")
print(f"  events {len(live_rates)}, distinct rates {len(set(live_rates))}, "
      f"total rate {snap_total:.4e} 1/s")
print(f"  mean trials: binned {binned:.3f}, single ceiling {single:.1f}")
print(f"WHOLE RUN: {steps} events: {kinds[0]} arrivals, {kinds[1]} "
      f"departures, {kinds[2]} reactions, {kinds[3]} hops")
print(f"  trials per event {trial_sum / steps:.4f}, predicted "
      f"{expected_sum / steps:.4f}, most in one selection {most_trials}")
print(f"  largest relative drift of a bin total {drift:.1e}")
print(f"  time to half reaction {half_time * 1e3:.2f} ms, "
      f"to 90% {clock * 1e3:.2f} ms")

# ---- Size of neglected effects --------------------------------------------
intact_share = intact_time / clock / sites
net_probability = 0.5 / (impacts * half_time)
wave_number = 1000.0             # 1/cm, rough imaginary mode of H transfer
quantum = const.h * const.c * wave_number * 100 / (const.k * T)
diameter, gas_layer = 0.7e-9, 0.01          # m, rough
free_path = const.k * T / (math.sqrt(2) * math.pi * diameter ** 2 * pascal)
depletion = 3 * net_probability * gas_layer / (4 * free_path)
heating = math.exp(E_REACT / KT * (1 - T / (T + 5))) - 1
print("NEGLECTED EFFECTS (rough sizes)")
print(f"  mean intact coverage {intact_share:.2e}, "
      f"neighbour sites blocked at most {4 * intact_share:.2e}")
print(f"  tunnelling at {wave_number:.0f} 1/cm, lowest order: reaction rate "
      f"+{100 * quantum ** 2 / 24:.0f}%")
print(f"  5 K hotter: reaction rate +{100 * heating:.0f}%")
print(f"  barrier error 0.1 eV: rate factor {math.exp(0.1 / KT):.1f}")
print(f"  mean reaction probability per impact to half reaction {net_probability:.2e}")
print(f"  free path {free_path * 1e3:.3f} mm, pressure drop over "
      f"{gas_layer * 100:.0f} cm: {100 * depletion:.1f}%")
print("every check passed")
```

Running it gives:

```
SMALL CATALOGUE, rates (1/s): [1.0, 1.5, 1.9, 2.0, 3.7, 10.0, 11.0]
total rate 31.1 1/s, mean trials 1.4791
chance of the 10.0 1/s event: 0.3215
frequency test: 49 events, 100000 draws, chi-square 31.5, p = 0.969
TRIALS, rates even in logarithm over 20 factors of two
  1000 events: 20 bins, mean trials 1.438
  100000 events: 20 bins, mean trials 1.391
  large-catalogue limit 2 ln 2 = 1.386
  all rates on lower edges: mean trials 1.999
FOUR SITES, arrival rate raised 1000-fold, 1000 runs
  mean completion time: exact 116.83 us, simulated 116.06 +- 2.16 us
  mean hops: exact 43.42, simulated 44.74 +- 0.90
  clock advanced at every trial: 158.98 us
SiO2 EXAMPLE: 40 x 40 sites, spacing 0.5 nm, T 573.15 K, kT 0.04939 eV
  pressure 0.1 Torr, mass 131.3 u, access factor 0.01, prefactor 1e+13 1/s
  barriers: leave 0.90, react 0.95, hop 0.83 eV
  repulsion 0.03 eV per neighbour, disorder 0.05 eV
  impacts per site 3.201e+04 1/s, typical arrival 320.1 1/s
  typical rate, leave: 1.220e+05 1/s
  typical rate, react: 4.431e+04 1/s
  typical rate, hop, each direction: 5.032e+05 1/s
BINS near half reaction, with an intact molecule present
  from (1/s)  to (1/s)  members  total (1/s)  mean trials
           2         4        3          9.4        1.283
           4         8       18        116.2        1.239
           8        16       56        694.5        1.290
          16        32      122       2916.6        1.339
          32        64      173       8229.1        1.345
          64       128      177      16568.0        1.367
         128       256      129      23246.8        1.421
         256       512       88      31485.9        1.431
         512      1024       25      18168.5        1.409
        1024      2048        8      11998.7        1.365
       32768     65536        1      56974.9        1.150
       65536    131072        1     123918.0        1.058
     2097152   4194304        2    4359890.5        1.924
  events 803, distinct rates 802, total rate 4.6542e+06 1/s
  mean trials: binned 1.879, single ceiling 376.1
WHOLE RUN: 91785 events: 8392 arrivals, 6952 departures, 1440 reactions, 75001 hops
  trials per event 1.4387, predicted 1.4345, most in one selection 14
  largest relative drift of a bin total 2.8e-13
  time to half reaction 15.51 ms, to 90% 176.47 ms
NEGLECTED EFFECTS (rough sizes)
  mean intact coverage 1.83e-04, neighbour sites blocked at most 7.33e-04
  tunnelling at 1000 1/cm, lowest order: reaction rate +26%
  5 K hotter: reaction rate +18%
  barrier error 0.1 eV: rate factor 7.6
  mean reaction probability per impact to half reaction 1.01e-03
  free path 0.273 mm, pressure drop over 1 cm: 2.8%
every check passed
```
